# Field-Induced Stabilization of Polar Hafnia and Its First Correction: a program that tests the result

```python
# Result under test: a field E parallel to a fixed polarization P shifts the
# free energy of a polar phase, relative to a nonpolar one, by -P*E*v per
# formula unit (v = volume per formula unit of the polar phase).
# For hafnia with P = 0.5 C/m^2 and E = 1 MV/cm this is about -10 meV.
# E is the macroscopic field inside the film. SI units inside the program.
# Material parameters are rough typical values, not results.
import numpy as np
from scipy.constants import e, epsilon_0, k
from scipy.integrate import quad
from scipy.optimize import brentq

meV = 1e-3 * e
nm = 1e-9
MV_cm = 1e8

P = 0.5
E = 1.0 * MV_cm
a, b, c = 0.52 * nm, 0.50 * nm, 0.51 * nm
v_polar = a * b * c / 4
v_nonpolar = 0.0345 * nm**3
eps_polar, eps_nonpolar = 30.0, 20.0
temperature = 300.0
gap = 80 * meV
E_breakdown = 4.0 * MV_cm

gain = P * E * v_polar
assert 9 * meV < gain < 11 * meV


# Test 1: explicit charged sheets between plates held at a fixed voltage.
def plate_enthalpy(voltage, length, positions, charges):
    """Field energy minus voltage times plate charge, per unit area."""
    order = np.argsort(positions)
    edges = np.concatenate(([0.0], positions[order], [length]))
    widths = np.diff(edges)
    enclosed = np.concatenate(([0.0], np.cumsum(charges[order])))
    plate = (epsilon_0 * voltage - np.sum(enclosed * widths)) / length
    field = (plate + enclosed) / epsilon_0
    return 0.5 * epsilon_0 * np.sum(field**2 * widths) - voltage * plate


cells = 20
t_film = cells * c
sheet = 5.0
shift = P * c / sheet
cations = (np.arange(cells) + 0.5) * c
charges = np.concatenate((np.full(cells, sheet), np.full(cells, -sheet)))
polar = np.concatenate((cations, cations - shift))
signs = np.where(np.arange(cells) % 2 == 0, 1.0, -1.0)
antipolar = np.concatenate((cations, cations - signs * shift))


def sheet_difference(voltage):
    return (plate_enthalpy(voltage, t_film, polar, charges)
            - plate_enthalpy(voltage, t_film, antipolar, charges))


bias = E * t_film
sheet_shift = (sheet_difference(bias) - sheet_difference(0.0))
sheet_shift *= v_polar / t_film
assert abs(sheet_shift + gain) < 1e-6 * gain
reverse_shift = (sheet_difference(-bias) - sheet_difference(0.0))
reverse_shift *= v_polar / t_film
assert abs(reverse_shift - gain) < 1e-6 * gain

# Test 2: triple-well free energy with the chosen P and susceptibilities.
chi_p, chi_n = eps_polar - 1, eps_nonpolar - 1
alpha = 1 / (epsilon_0 * chi_n)
kappa = 1 / (epsilon_0 * chi_p)
beta = (2 * alpha + kappa / 2) / P**2
gamma = (alpha + kappa / 2) / P**4


def free_energy(p):
    return alpha * p**2 / 2 - beta * p**4 / 4 + gamma * p**6 / 6


def slope(p):
    return alpha * p - beta * p**3 + gamma * p**5


def well_difference(field):
    p_hi = brentq(lambda p: slope(p) - field, P - 0.01, P + 0.1, xtol=1e-15)
    p_lo = brentq(lambda p: slope(p) - field, -0.01, 0.1, xtol=1e-15)
    return (free_energy(p_hi) - field * p_hi
            - free_energy(p_lo) + field * p_lo)


well_gap = well_difference(0.0) * v_polar
well_shift = (well_difference(E) - well_difference(0.0)) * v_polar
assert abs(well_shift + gain) < 0.03 * gain
# At a weak field the remainder must show the linear dielectric response;
# the tolerance covers the next order in the field, about one percent.
weak = 0.01 * MV_cm
remainder = well_difference(weak) - well_difference(0.0) + P * weak
quadratic = -0.5 * epsilon_0 * (chi_p - chi_n) * weak**2
assert abs(remainder / quadratic - 1) < 0.03

# Sizes of neglected effects.
dielectric = 0.5 * epsilon_0 * E**2 * (chi_p * v_polar - chi_n * v_nonpolar)
d_piezo, stiffness = 5e-12, 300e9
elastic = 0.5 * stiffness * (d_piezo * E)**2 * v_polar
pyro = 5e-5
pyro_loss = pyro * temperature * E * v_polar
mean_cos = quad(lambda th: abs(np.cos(th)) * np.sin(th) / 2, 0, np.pi,
                points=[np.pi / 2])[0]
assert abs(mean_cos - 0.5) < 1e-9

# Interfacial layer in series, without trapped screening charge.
# This is an ideal limit, not a working capacitor: with the film polarized,
# the field in the layer is about 19 MV/cm, far above rough breakdown.
t_layer, eps_layer = 0.5 * nm, 30.0


def film_field(p, voltage):
    drop = p * t_layer / (epsilon_0 * eps_layer)
    return (voltage - drop) / (t_film + eps_polar * t_layer / eps_layer)


def stack_enthalpy(p, voltage):
    # Solve voltage balance and continuity of displacement directly.
    matrix = np.array([[t_film, t_layer],
                       [epsilon_0 * eps_polar, -epsilon_0 * eps_layer]])
    scale = np.array([1 / t_film, 1 / epsilon_0])
    ef, ei = np.linalg.solve(matrix * scale[:, None],
                             np.array([voltage, -p]) * scale)
    stored = 0.5 * epsilon_0 * (eps_polar * ef**2 * t_film
                                + eps_layer * ei**2 * t_layer)
    return stored - voltage * epsilon_0 * eps_layer * ei


field_start, field_end = film_field(0.0, bias), film_field(P, bias)
layer_gain = P * v_polar * (field_start + field_end) / 2
direct = -(stack_enthalpy(P, bias) - stack_enthalpy(0.0, bias))
direct *= v_polar / t_film
assert abs(direct - layer_gain) < 1e-8 * gain
bias_needed = brentq(lambda u: film_field(P, u) - E, 0.0, 10.0)

# Collective gain of a spherical grain from the field, not counting its
# depolarization energy, and the field that offsets the gap.
grain_diameter = 5 * nm
grain_units = np.pi * grain_diameter**3 / 6 / v_polar
field_offset = gap / (P * v_polar)
assert field_offset > E_breakdown
small = max(abs(dielectric), elastic, pyro_loss)
assert small < 0.05 * gain
assert min(gain - layer_gain, gain * (1 - mean_cos)) > 5 * small


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Polarization", P * 100, "uC/cm2", 1)
show("Field in film", E / MV_cm, "MV/cm", 2)
show("Cell edge a", a / nm, "nm", 2)
show("Cell edge b", b / nm, "nm", 2)
show("Cell edge c (polar axis)", c / nm, "nm", 2)
show("Volume per HfO2, polar", v_polar / nm**3, "nm3", 5)
show("Volume per HfO2, nonpolar", v_nonpolar / nm**3, "nm3", 5)
print(f"Energy density P*E: {P * E:.3e} J/m3")
print(f"Gain P*E*v: {gain:.4e} J per HfO2")
show("Gain P*E*v", gain / meV, "meV per HfO2", 2)
show("Dipole P*v", P * v_polar / (e * 1e-10), "e*angstrom")
show("Field", E * 1e-10, "V/angstrom")
show("Shift from charged sheets", sheet_shift / meV, "meV per HfO2", 2)
show("Same, field reversed", reverse_shift / meV, "meV per HfO2", 2)
show("Up-down difference", 2 * gain / meV, "meV per HfO2", 2)
show("Triple-well zero-field gap", well_gap / meV, "meV per HfO2", 1)
show("Triple-well shift at E", well_shift / meV, "meV per HfO2", 2)
show("Weak-field remainder/formula", remainder / quadratic, "(ratio)")
show("Permittivity, polar", eps_polar, "(relative)", 0)
show("Permittivity, nonpolar", eps_nonpolar, "(relative)", 0)
show("Extra dielectric gain", dielectric / meV, "meV per HfO2")
show("Piezoelectric coefficient", d_piezo * 1e12, "pm/V", 1)
show("Stiffness", stiffness / 1e9, "GPa", 0)
show("Piezoelectric strain energy", elastic / meV, "meV per HfO2", 4)
show("Pyroelectric loss rate", pyro * 1e6, "uC/(m2 K)", 0)
show("Loss of gain, 0 K to use, if rate constant", pyro_loss / meV, "meV per HfO2")
show("Mean |cos| of random axes", mean_cos, "(number)")
show("Gain, random axes", gain * mean_cos / meV, "meV per HfO2", 2)
show("Film thickness", t_film / nm, "nm", 1)
show("Bias without layer", bias, "V", 2)
show("Layer thickness", t_layer / nm, "nm", 1)
show("Layer permittivity", eps_layer, "(relative)", 0)
show("Film field before, with layer", field_start / MV_cm, "MV/cm")
show("Film field after, with layer", field_end / MV_cm, "MV/cm")
show("Whole-film gain, with layer", layer_gain / meV, "meV per HfO2", 2)
show("Bias for full field, with layer", bias_needed, "V", 2)
show("Rough zero-field penalty", gap / meV, "meV per HfO2", 0)
show("Penalty left at E", (gap - gain) / meV, "meV per HfO2", 1)
show("Field to offset penalty", field_offset / MV_cm, "MV/cm", 1)
show("Rough breakdown field", E_breakdown / MV_cm, "MV/cm", 1)
show("Gain at breakdown", P * E_breakdown * v_polar / meV,
     "meV per HfO2", 1)
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", k * temperature / meV, "meV", 1)
show("Grain diameter", grain_diameter / nm, "nm", 1)
show("HfO2 units in grain", grain_units, "(number)", 0)
show("Gain of whole grain", grain_units * gain / e, "eV", 1)
print("checks complete")
```

Printed output:

```
Polarization: 50.0 uC/cm2
Field in film: 1.00 MV/cm
Cell edge a: 0.52 nm
Cell edge b: 0.50 nm
Cell edge c (polar axis): 0.51 nm
Volume per HfO2, polar: 0.03315 nm3
Volume per HfO2, nonpolar: 0.03450 nm3
Energy density P*E: 5.000e+07 J/m3
Gain P*E*v: 1.6575e-21 J per HfO2
Gain P*E*v: 10.35 meV per HfO2
Dipole P*v: 1.035 e*angstrom
Field: 0.010 V/angstrom
Shift from charged sheets: -10.35 meV per HfO2
Same, field reversed: 10.35 meV per HfO2
Up-down difference: 20.69 meV per HfO2
Triple-well zero-field gap: 42.9 meV per HfO2
Triple-well shift at E: -10.38 meV per HfO2
Weak-field remainder/formula: 0.991 (ratio)
Permittivity, polar: 30 (relative)
Permittivity, nonpolar: 20 (relative)
Extra dielectric gain: 0.085 meV per HfO2
Piezoelectric coefficient: 5.0 pm/V
Stiffness: 300 GPa
Piezoelectric strain energy: 0.0078 meV per HfO2
Pyroelectric loss rate: 50 uC/(m2 K)
Loss of gain, 0 K to use, if rate constant: 0.310 meV per HfO2
Mean |cos| of random axes: 0.500 (number)
Gain, random axes: 5.17 meV per HfO2
Film thickness: 10.2 nm
Bias without layer: 1.02 V
Layer thickness: 0.5 nm
Layer permittivity: 30 (relative)
Film field before, with layer: 0.953 MV/cm
Film field after, with layer: 0.074 MV/cm
Whole-film gain, with layer: 5.31 meV per HfO2
Bias for full field, with layer: 2.01 V
Rough zero-field penalty: 80 meV per HfO2
Penalty left at E: 69.7 meV per HfO2
Field to offset penalty: 7.7 MV/cm
Rough breakdown field: 4.0 MV/cm
Gain at breakdown: 41.4 meV per HfO2
Temperature: 300 K
Thermal energy kT: 25.9 meV
Grain diameter: 5.0 nm
HfO2 units in grain: 1974 (number)
Gain of whole grain: 20.4 eV
checks complete
```
